\section*{Why Unit Flux Does Not Validate Effective-Mass Matching at Tunnel Barriers}

\section{Two transmissions, both with unit total flux}

An electron meets an HfO$_2$ barrier 20~\AA\ (2.0~nm) thick between two identical silicon electrodes. One calculation gives the transmission $T=7.4\times10^{-6}$, another gives $T=1.07\times10^{-4}$. In both, reflection and transmission add to one to within rounding. The electron energy, the barrier and the masses are the same. The two calculations differ in the derivative condition at the interfaces, and the second is too large by a factor of 14.

The model is one-dimensional, with an effective mass $m(x)$ and a potential $V(x)$ that are constant within each layer. It is defined by the BenDaniel--Duke equation, in atomic units,
\begin{equation}
-\frac12\frac{d}{dx}\!\left(\frac{1}{m}\frac{d\psi}{dx}\right)+V\psi=E\psi .
\label{bdd}
\end{equation}
Energies are measured from the electrode band bottom. The electrode mass is $m_1$, the barrier mass $m_2$, the barrier height $V$ and its thickness $d$, with $0<E<V$.

Integrate (\ref{bdd}) over a short interval $2\epsilon$ around an interface:
\begin{equation}
\left[\frac{\psi'}{m}\right]_{-\epsilon}^{+\epsilon}
=2\int_{-\epsilon}^{+\epsilon}(V-E)\psi\,dx\;\longrightarrow\;0 ,
\end{equation}
because the integrand is finite. Hence $\psi'/m$ is continuous. It is finite too, so $\psi'$ is finite and $\psi$ itself is continuous. This is the correct rule for (\ref{bdd}). The plain rule keeps $\psi$ and $\psi'$ continuous instead.

\section{The counter-example in full}

Both rules can be treated together. Let $\psi$ and $u=\psi'/m^p$ be continuous, with $p=1$ for the correct rule and $p=0$ for the plain one. Define
\begin{equation}
k=\sqrt{2m_1E},\quad \kappa=\sqrt{2m_2(V-E)},\quad
s=\frac{\kappa/m_2^p}{k/m_1^p}=\frac{\kappa}{k}\left(\frac{m_1}{m_2}\right)^{p}.
\end{equation}
The barrier occupies $0<x<d$. The wave is $e^{ikx}+re^{-ikx}$ on the left and $te^{ik(x-d)}$ on the right. At $x=d$ the right-hand wave has $\psi=t$ and $u=ikt/m_1^p$. The barrier solution with these values is
\begin{equation}
\psi(x)=t\left[\cosh\kappa(d-x)-\frac{i}{s}\sinh\kappa(d-x)\right].
\end{equation}
Indeed its derivative at $x=d$ is $i\kappa t/s$, and division by $m_2^p$ gives $ikt/m_1^p$.

Write $C=\cosh\kappa d$ and $S=\sinh\kappa d$. At $x=0$, continuity of $\psi$, and continuity of $u$ divided by $ik/m_1^p$, give
\begin{align}
1+r&=t\left(C-\frac{i}{s}S\right),\\
1-r&=t\left(C+isS\right).
\end{align}
In the second line the derivative of the barrier solution is $t(-\kappa S+i\kappa C/s)$; dividing its flux-weighted value by $ik/m_1^p$ turns $-\kappa S$ into $isS$. The sum and the difference of the two lines are
\begin{align}
2&=t\left[2C+i\left(s-\frac1s\right)S\right],\\
2r&=-it\left(s+\frac1s\right)S .
\end{align}
The electrodes are equal, so $T=|t|^2$ and $R=|r|^2$. Using $C^2=1+S^2$ and $1+\frac14(s-1/s)^2=\frac14(s+1/s)^2$,
\begin{equation}
\frac1T=1+\frac14\left(s+\frac1s\right)^2S^2,\qquad
\frac RT=\frac14\left(s+\frac1s\right)^2S^2 .
\label{single}
\end{equation}
Therefore $1/T=1+R/T$, that is $R+T=1$, for every positive $s$. The sum contains no information about whether $s$ is right.

For the numbers, take the rough values $m_1=0.92$, $m_2=0.18$, $V=1.5$~eV, with $E=0.10$~eV. Conversion to \AA$^{-1}$ gives $k=0.1554$ and $\kappa=0.2572$, so $\kappa d=5.144$ and $S^2\simeq e^{10.288}/4\simeq7.34\times10^3$. The plain rule has $s=0.2572/0.1554=1.655$; the correct rule has $s=1.655\times0.92/0.18=8.459$. Then
\begin{align}
\frac1{T_{\rm plain}}&\simeq\frac{(1.655+0.604)^2}{4}\,(7.34\times10^3)\simeq9.4\times10^3,\\
\frac1{T_{\rm true}}&\simeq\frac{(8.459+0.118)^2}{4}\,(7.34\times10^3)\simeq1.35\times10^5 .
\end{align}
These are the two transmissions quoted at the start. Here ``true'' means true for (\ref{bdd}). The exponential decay is common to both; the error sits in the coupling at the interfaces. The correct rule sees a strong mismatch, $s=8.5$, where the plain rule sees a mild one.

A sum dominated by $R\simeq1$ might seem a weak check, so consider a 5~\AA\ barrier. The plain rule gives $R=0.7808$ and $T=0.2192$; the correct rule gives $R=0.9809$ and $T=0.0191$. Both sums are one, although the transmissions differ by a factor of 11.

As a test of (\ref{single}), the differential equation was solved on a grid in flux form, with no matching rule supplied. For $(E,d)=(0.10~\mathrm{eV},20$~\AA), $(0.4~\mathrm{eV},8$~\AA) and $(1.2~\mathrm{eV},12$~\AA), it agreed with the $p=1$ formula within a relative tolerance of $10^{-4}$.

\section{How large the error is, and where it vanishes}

Let $\mu=m_2/m_1$. From the definitions of $s$,
\begin{equation}
\left(s+\frac1s\right)_{\rm true}=\frac{\kappa^2+\mu^2k^2}{\mu k\kappa},\qquad
\left(s+\frac1s\right)_{\rm plain}=\frac{\kappa^2+k^2}{k\kappa}.
\end{equation}
The factor $S^2$ cancels in the ratio of the two expressions $1/T-1$. Inserting $\kappa^2=2m_1\mu(V-E)$ and $k^2=2m_1E$ and cancelling $2m_1\mu$,
\begin{equation}
\frac{1/T_{\rm true}-1}{1/T_{\rm plain}-1}
=\left[\frac{V-E+\mu E}{\mu(V-E)+E}\right]^2\equiv F(E).
\label{law}
\end{equation}
For an opaque barrier both $T$ are small, and $F\simeq T_{\rm plain}/T_{\rm true}$, whatever the thickness. In the example $\mu=0.1957$ and
\begin{equation}
F=\left[\frac{1.4+0.0196}{0.274+0.1}\right]^2\simeq14.4 .
\end{equation}

As $E\to0$, $F\to1/\mu^2=26$: the plain rule overestimates tunnelling. As $E\to V$, $F\to\mu^2=0.038$: it underestimates it. In this second limit the barrier is not opaque. With $S\to\kappa d$ and $1/s$ dominant, (\ref{single}) gives $1/T-1\to k^2d^2/4$ for the plain rule and $\mu^2k^2d^2/4$ for the correct one.

In between, $F=1$ requires $V-E+\mu E=\mu(V-E)+E$, or $(1-\mu)(V-E)=(1-\mu)E$. For $\mu\neq1$ this means $E=V/2$. There the two rules give the same transmission at every thickness; in the example both give $1.18\times10^{-3}$ at 0.75~eV. Agreement at one energy would therefore not validate the plain rule either. At 1.2~eV the error has changed sign: $T_{\rm plain}=6.1\times10^{-3}$ against $T_{\rm true}=3.3\times10^{-2}$. These higher energies illustrate the formula; a parabolic silicon band is not a good description that far above its bottom.

\section{The general statement and its proof}

Consider the family of rules
\begin{equation}
m^a\psi\ \text{and}\ m^b\psi'\ \text{continuous},
\label{family}
\end{equation}
with real $a$ and $b$. The correct rule is $(0,-1)$ and the plain rule is $(0,0)$. For any number of layers with real $V$ and constant $m$ in each, the following holds at real $E$.

\begin{enumerate}
\item If the two electrodes have equal mass, every rule in the family gives $R+T=1$.
\item The current is the same in all layers, for every scattering state, if $a+b=-1$.
\item Between electrodes of equal mass, $T$ depends on the rule through $b-a$ alone.
\end{enumerate}

\emph{Proof of 1 and 2.} Let $W=\operatorname{Im}(\psi^*\psi')$. Within a layer $\psi''=2m(V-E)\psi$, so
\begin{equation}
W'=\operatorname{Im}\left(|\psi'|^2+\psi^*\psi''\right)
=\operatorname{Im}\left[|\psi'|^2+2m(V-E)|\psi|^2\right]=0 .
\end{equation}
At an interface $(m^a\psi)^*(m^b\psi')$ is continuous, and so is its imaginary part $m^{a+b}W$. This quantity is thus constant through the whole structure. If $m_L=m_R$, then $W_L=W_R$. With electrode wave numbers $k_L$ and $k_R$, $W_L=k_L(1-|r|^2)$ and $W_R=k_R|t|^2$. For equal masses $T=(k_R/k_L)|t|^2$, hence $1-R=T$. This covers electrodes at different potentials. The current belonging to (\ref{bdd}) is $j=W/m$, and it coincides with the conserved quantity $m^{a+b}W$ when $a+b=-1$.

\emph{Proof of 3.} Put $\chi=m^a\psi$. In each layer $m$ is constant, so $\chi$ obeys the same equation as $\psi$. The conditions become continuity of $\chi$ and of $m^{b-a}\chi'$. In the two electrodes $\psi$ has been multiplied by the same factor $m_1^a$, which drops out of $r$ and $t$. The remaining problem contains $b-a$ and nothing else of the rule. $\square$

The flux sum between equal electrodes therefore tests neither combination of exponents. For the plain rule there is also a direct physical reading. It is the correct rule for an electron of uniform mass $m_1$ in the energy-dependent potential
\begin{equation}
V_{\rm eff}=E+\frac{m_2}{m_1}(V-E),
\end{equation}
since $m_1(V_{\rm eff}-E)=m_2(V-E)$ leaves $\psi''$ unchanged. At each energy this is an ordinary real potential, so unit total flux is guaranteed. At 0.10~eV the example has $V_{\rm eff}=0.1+0.1957\times1.4=0.374$~eV: a light electron under a high barrier has been replaced by a heavy electron under a low one.

\section{Better diagnostics, and their limit}

The plain rule has $a+b=0$, so $W$ is constant and $j=W/m$ is not. Inside the barrier the current is $m_1/m_2=5.11$ times its value outside. In a stationary state this means that particles are created at the first interface and removed at the same rate at the second. The sum of $R$ and $T$ looks outside, where the two faults cancel.

They cease to cancel when the electrode masses differ. Then $W_L=W_R$ gives $1-R=(k_R/k_L)|t|^2$, while the flux definition is $T=(k_Rm_L/k_Lm_R)|t|^2$. Eliminating $|t|^2$,
\begin{equation}
R+T=1+T\left(1-\frac{m_R}{m_L}\right)\qquad\text{(plain rule)}.
\end{equation}
For the 5~\AA\ barrier with the right electrode mass changed to 0.19, $T=0.660$ and the sum is $1+0.660\times(1-0.19/0.92)=1.52$. This exposes the plain rule for a thin barrier. The excess is proportional to $T$, and for the 20~\AA\ barrier it is only $2.4\times10^{-4}$.

Passing even the local current test is not enough. Take $a=b=-\frac12$, so that $\psi/\sqrt m$ and $\psi'/\sqrt m$ are continuous. Now $a+b=-1$ and the current is the same in every layer. But $b-a=0$, as for the plain rule, so the transmission is again $1.07\times10^{-4}$. This rule belongs to a different kinetic operator. In
\begin{equation}
-\frac12\frac1{\sqrt m}\frac{d^2}{dx^2}\left(\frac{\psi}{\sqrt m}\right)+V\psi=E\psi
\end{equation}
the second derivative of $\psi/\sqrt m$ must be finite, which makes $\psi/\sqrt m$ and its first derivative continuous. The operator is symmetric, because two integrations by parts move $d^2/dx^2$ from one function $\psi/\sqrt m$ to the other. Conservation laws cannot choose between two Hermitian Hamiltonians; the microscopic physics has to.

A two-band model supplies such physics for one class of junctions. Let a conduction envelope $\psi$ and a valence envelope $\varphi$ be coupled by a constant $P$, the same in all layers, with band edges $V$ and $E_v$:
\begin{equation}
E\psi=V\psi-P\varphi',\qquad E\varphi=E_v\varphi+P\psi' .
\end{equation}
Both derivatives are finite, so $\psi$ and $\varphi$ are continuous. The second equation gives $\varphi=P\psi'/(E-E_v)$. Insertion into the first gives
\begin{equation}
-\frac{d}{dx}\left(\frac{P^2}{E-E_v}\psi'\right)+V\psi=E\psi .
\end{equation}
This is (\ref{bdd}) with $m(E)=(E-E_v)/(2P^2)$, and continuity of $\varphi$ is continuity of $\psi'/m$. The argument assumes a uniform $P$ and no extra interface potential; if either fails, the matching must be derived anew. The silicon--HfO$_2$ example is not in this class. A barrier mass of 0.18 with a gap of 5.8~eV fixes $P$, and an electrode mass of 0.92 would then need $E-E_v\simeq5.8\times0.92/0.18\simeq30$~eV, against a silicon gap of 1.1~eV. With a gap of 1.1~eV the model gives an electrode mass near 0.04, lighter than the barrier mass, and the plain rule would then underestimate $T$. In what follows ``correct'' means correct for (\ref{bdd}); that (\ref{bdd}) describes the real interface is assumed, not shown.

\section{Consequences for a silicon--HfO$_2$ structure}

Suppose the transmission $7.4\times10^{-6}$ is given and the plain rule is used to extract a parameter. With the mass held at 0.18, the fitted thickness exceeds the real one by
\begin{equation}
\Delta d\simeq\frac{\ln 14.4}{2\kappa}=\frac{2.67}{0.514}\simeq5.2~\text{\AA},
\end{equation}
giving 25.2~\AA. With the thickness held at 20~\AA, the fitted barrier mass is 0.275. Either fit reproduces the number and gives $R+T=1$.

For the leakage at small bias, in-plane momentum is summed over. One valley has $m_\parallel/(2\pi\hbar^2)$ in-plane states per spin, area and energy. Integrating $-\partial f/\partial E$ over the in-plane energy leaves the Fermi function $f(E)$. Two spins and $g$ valleys, with the conductance quantum $e^2/h$ per channel, give
\begin{equation}
\frac{G}{A}=\frac{g\,e^2m_\parallel}{2\pi^2\hbar^3}\int_0^\infty T(E)f(E)\,dE ,
\end{equation}
where $m_\parallel$ is a full mass in SI units. The two valleys with mass 0.92 along the [100] transport direction have in-plane mass 0.19. With the Fermi level at 0.10~eV, the current density at 300~K and 10~mV is 27~A/cm$^2$ with the correct rule and 410~A/cm$^2$ with the plain one. These values use linear response and ignore the in-plane mass difference between silicon and barrier; each correction lowers the currents by about 1\% or less. At 358~K, with the Fermi level held fixed, the ratio falls from 15.0 to 14.3. Heating gives more weight to higher energies, and there $F$ is smaller.

The parameters are rough values for heavily doped silicon; a Fermi energy of 0.10~eV corresponds to about $1.6\times10^{20}$~cm$^{-3}$ at 0~K. The error factor depends strongly on the barrier mass: it is 28 for $m_2=0.11$ and 6.6 for $m_2=0.3$. It also assumes abrupt interfaces. Let $m$ and $V$ change across each interface as $\tanh(x/w)$, and let the plain rule mean $\psi''=2m(x)(V-E)\psi$. The factor then drops to 12 for $w=0.1$~\AA\ and to about 5 for $w=1$~\AA, a 10--90\% width of 2.2~\AA. The bare silicon--HfO$_2$ contact is an idealization, and an interfacial oxide changes the numbers strongly. A 5~\AA\ SiO$_2$ layer on each side (mass 0.5, barrier 3.1~eV, both rough) lowers the correct $T$ to $3.3\times10^{-11}$ and the error factor to 2.1. The leakage above is therefore no forecast for a device. The next estimates are again for the bare HfO$_2$ barrier. A drop of 0.5~V across it means 2.5~MV/cm, half of a rough breakdown field of 5~MV/cm; with flat electrode bands it raises the correct $T$ to $5.4\times10^{-5}$ and lowers the error factor to 5.1. Flat bands are a poor assumption at this field. For an oxide permittivity of 16 to 22, a Thomas--Fermi estimate gives about 0.2~eV of accumulation in one electrode and 0.3 to 0.5~eV of depletion in the other. This moves $T$ to $2$--$3\times10^{-4}$ and the factor to between 2 and 3. The total bias is then 0.9 to 1.2~V, and the transmitted electron lies about 1~eV above the silicon band bottom, where a parabolic band is a poor description. Barrier nonparabolicity, estimated without the field from the two-band $m(E)$ with a gap of 5.8~eV, lowers the barrier mass to $0.18\,(1-1.4/5.8)=0.137$ and gives $T=2.1\times10^{-5}$ and a factor of 21. An in-plane energy of 0.10~eV changes the correct $T$ by about 2\%.

Silicon has four further valleys, with mass 0.19 along the transport direction. If they are counted as freely tunnelling, with in-plane motion ignored, the total current ratio is 1.8; conserving only the small momentum measured from the valley minimum makes it 2.0. If their large in-plane momentum of 0.98~\AA$^{-1}$ is carried into a parabolic barrier band, they are suppressed by about $10^{-13}$ and the ratio stays near 15. That figure is not reliable: it corresponds to an in-plane energy of 20~eV in a barrier with a gap of 5.8~eV. A crystalline oxide whose primitive in-plane period along the valley axis is about 5.1~\AA\ also folds this momentum back to $2\pi/5.1-0.984\simeq0.25$~\AA$^{-1}$; a face-centred cubic cell of that size in (100) orientation does not. With full coupling to the folded state the suppression relative to free tunnelling, averaged over the occupied states, is only about 0.06 and the ratio about 7.5. The oxide structure and interface disorder decide where between these cases a real contact lies. Trap-assisted tunnelling and image forces are left out. If one electrode is a metal, the electrode masses need not be equal; for unequal masses the flux sum does respond to plain matching, as the value 1.52 shows.

\section*{Numbers as computed}
\begin{verbatim}
masses m1, m2 (electron masses): 0.92, 0.18; m2/m1 = 0.1957
V = 1.5 eV, E = 0.1 eV, d = 20.0 angstrom = 2.0 nm
k, kappa (1/angstrom): 0.1554, 0.2572
V_eff of equivalent uniform-mass problem: 0.3739 eV
s correct, s plain: 8.459, 1.655
T correct: 7.4090e-06; T plain: 1.0678e-04
T plain / T correct: 14.412
error law, opaque limit: 14.414
|R+T-1| plain below 1e-12: True
limits of error law, E->0 and E->V: 26.12, 0.0383
5 angstrom, plain: R=0.78080 T=0.21920 sum=1.00000
5 angstrom, correct: R=0.98089 T=0.01911 sum=1.00000
5 angstrom, plain, right mass 0.19: R=0.86373 T=0.65981 sum=1.52355
barrier/outside current: correct 1.000, plain 5.111, rescaled 1.000
T of rescaled rule: 1.0678e-04
E=V/2=0.75 eV: T correct 1.1758e-03, plain 1.1758e-03
E=1.2 eV: T correct 3.3131e-02, plain 6.1476e-03, ratio 0.186
thickness fitted with plain rule: 25.19 angstrom
barrier mass fitted with plain rule: 0.2754 electron masses
0 K electron density for Fermi energy E: 1.57e+20 cm^-3
300 K, 10 mV, 2 valleys: correct 27.3, plain 410 A/cm2, ratio 15.03
358 K, 10 mV, 2 valleys: correct 30.5, plain 436 A/cm2, ratio 14.30
300 K, 10 mV, 6 valleys fully counted: correct 551, plain 986 A/cm2, ratio 1.79
side-valley in-plane wave number (rough): 0.984 1/angstrom
side-valley suppression if it is conserved: 6.4e-14
SiO2 layers (rough): mass 0.5, 3.1 eV, 5.0 angstrom each
with SiO2 layers: T correct 3.350e-11, plain 7.183e-11, ratio 2.14
oxide drop 0.5 V: field 2.50 MV/cm; rough breakdown 5.0 MV/cm
with this field: T correct 5.378e-05, plain 2.760e-04, ratio 5.13
HfO2 gap (rough) 5.8 eV; nonparabolic barrier mass 0.1366
nonparabolic: T correct 2.134e-05, plain 4.507e-04, ratio 21.12
in-plane energy 0.1 eV raises barrier by 5.56 meV; T factor 0.976
\end{verbatim}
